Lattice Tilt from an Excess of Same-Sign 60-Degree Misfit Dislocations

**Question**

I am stuck on an exercise about a relaxed film on a (001) substrate. The film has 60-degree misfit dislocations running along one in-plane ⟨110⟩ direction. There is an excess of 10⁵ per cm of lines of one sign, and the out-of-plane component of their Burgers vector is 0.28 nm. I have to find the tilt of the film lattice relative to the substrate.

I can multiply the density by the Burgers component, and the units cancel, but I don't see why the product should be an angle of rotation. Why is it not partly a shear of the film? Why does only the excess count, when every dislocation relieves misfit? And does it matter that the film has a free surface, or that the lines are unevenly spaced?

**Answer**

The product is the slope of the film's lattice planes. It is also the angle of a rigid rotation, because the free surface removes the average shear. Both statements can be derived without knowing the detailed strain field of the dislocations.

**Axes and the two signs**

Let x lie in the interface, perpendicular to the lines, let y run along the lines, and let z point out of the film. Take the interface to be flat and parallel to (001) for now. The "density" is the number of lines met per unit length along x. It is not a number per unit area.

For a line along [1 −1 0], one possible Burgers vector is

b = (a/2)[1 0 1], with |b| = a/√2,

where a is the cubic lattice parameter. Its projection on the unit vector along the line is

(a/2)(1, 0, 1)·(1, −1, 0)/√2 = a/(2√2).

Dividing by |b| gives 1/2, the cosine of 60°. The other two components are

b_z = a/2,
b_x = (a/2)(1, 0, 1)·(1, 1, 0)/√2 = a/(2√2).

The component b_x relieves misfit, b_z tilts the film, and the component along the line is of screw type. With b_z = 0.28 nm, a = 0.56 nm and b_x = 0.198 nm.

Four 60-degree Burgers vectors have this same positive b_x:

(a/2)[1 0 1] and (a/2)[0 1 1], with b_z = +a/2,
(a/2)[1 0 −1] and (a/2)[0 1 −1], with b_z = −a/2.

All four relieve the misfit equally, so misfit relief alone does not select the sign of the tilt. The sign belongs to the glide plane. The normal of that plane is the cross product of the line direction and b. For the first pair it is [−1 −1 1], and for the second pair [1 1 1]. An excess of one sign therefore means that one of the two inclined {111} planes has supplied more lines than the other.

Give all lines the same line sense, and call b_z positive if the line makes the film planes rise toward +x. Let n₊ and n₋ be the densities of the two signs.

**From Burgers vectors to the slope of the planes**

Let β_ij be the derivative of the displacement component i along direction j, with the substrate lattice as reference. A film lattice row that would lie along x in the substrate acquires the slope β_zx, to first order in small distortions. This is the tilt of the film's (001) planes about y.

Suppose that the pattern of lines repeats after a length L. Within L the lines may be spaced unevenly. Draw a closed circuit that runs a distance L along x inside the film, goes down into the substrate, returns along −x, and goes up again. The two vertical legs lie one repeat length apart, so they see the same β. They are traversed in opposite directions, and their contributions cancel. What remains must equal the sum of the enclosed Burgers vectors. For the z component,

∫ β_zx(film) dx − ∫ β_zx(substrate) dx = (n₊ − n₋) L b_z.

Divide by L and write angle brackets for the average over x:

⟨β_zx⟩film − ⟨β_zx⟩substrate = (n₊ − n₋) b_z.

Measure everything from a thick substrate whose average orientation is held fixed, so that ⟨β_zx⟩substrate = 0. Then

⟨β_zx⟩film = (n₊ − n₋) b_z.  (1)

The average strain of a thick substrate is negligible, so the x component of the same circuit gives

⟨β_xx⟩film = (n₊ + n₋) b_x ≡ δ.  (2)

Here δ is the misfit relieved. All lines have the same sign of b_x, so they add in (2), while the two signs of b_z subtract in (1). This is why the excess sets the tilt and the total sets the relief.

**Why it is a rotation and not a shear**

Equation (1) fixes one off-diagonal component of β. The rotation about y and the shear strain both contain the other one:

θ = ½(⟨β_zx⟩ − ⟨β_xz⟩),
ε_xz = ½(⟨β_zx⟩ + ⟨β_xz⟩).

If ⟨β_xz⟩ were zero, half of the slope would be rotation and half would be shear strain. The free surface decides the matter. With no body force, and with nothing depending on y, equilibrium along x reads

∂σ_xx/∂x + ∂σ_xz/∂z = 0.

Average over one repeat length. The first term integrates to the difference of σ_xx at two equivalent points, which is zero, so

d⟨σ_xz⟩/dz = 0.

The average shear stress is the same at every depth. It vanishes at the free surface, and hence everywhere. In an isotropic film with shear modulus μ,

0 = ⟨σ_xz⟩ = μ(⟨β_xz⟩ + ⟨β_zx⟩).

The misfit itself is a uniform expansion and adds no shear term. Therefore ⟨β_xz⟩ = −⟨β_zx⟩, and

θ = ½(⟨β_zx⟩ + ⟨β_zx⟩) = ⟨β_zx⟩ = (n₊ − n₋) b_z.  (3)

The modulus has dropped out, and so has Poisson's ratio. The local strain between the lines need not vanish; the result concerns the average.

I tested this step with a finite-element film 100 nm thick on a clamped substrate 160 nm thick, both with the same elastic constants. Three lines per 100 nm were placed at 0, 32 and 68 nm. The sign patterns and Poisson ratios were (+, +, −) with 0.31, (+, +, +) with 0.20, and (−, +, −) with 0.40. In each case the mean rotation in the film, away from the rows next to the cores, agreed with (3) to one part in a million. The imposed Burgers vectors fix the average β_zx in such a calculation. What it tests is that β_xz adjusts to turn the slope into a pure rotation.

**The number**

One centimetre is 10⁷ nm, so the excess density is

n₊ − n₋ = 10⁵/(10⁷ nm) = 0.01 nm⁻¹.

This is one excess line per 100 nm. Equation (3) gives

θ = 0.01 nm⁻¹ × 0.28 nm = 2.8 × 10⁻³ rad,
θ = 2.8 × 10⁻³ × 180°/π = 0.16°.

You can picture it as a rise of 0.28 nm, half a cubic cell, for every 100 nm travelled along x.

You may wonder whether the product should be the tangent, the sine, or twice the sine of half the angle. A substrate row, a film row and the Burgers component form a narrow triangle. If the component is normal to the substrate row, the product is the tangent when the length is measured along the substrate, and the sine when it is measured along the tilted film. If the two rows have equal length, the product is twice the sine of half the angle. For p = (n₊ − n₋) b_z the three choices give

arctan p = p − p³/3 + …
arcsin p = p + p³/6 + …
2 arcsin(p/2) = p + p³/24 + …

The largest of these three corrections is p³/3, or 4 × 10⁻⁷ degrees here, so the choice among them has no practical effect. Corrections of the order of the misfit are larger, about 1 percent of the tilt in the example below. They depend on whether lengths and b_z are measured with the film lattice or the substrate lattice, and first-order theory leaves them out. They do not change the rounded answer of 0.16°.

**How much tilt can a given relief produce?**

The exercise gives the excess but not the total. Dividing (3) by (2), and using b_z/b_x = √2, gives

θ/δ = √2 (n₊ − n₋)/(n₊ + n₋).

If all lines have the same sign, |θ| = √2 δ. If the signs balance, the average tilt is zero, however much misfit has been relieved. For 60-degree lines that all relieve misfit, every value between these limits is possible.

Take n₊ = 2 × 10⁵ per cm and n₋ = 1 × 10⁵ per cm as an example. The excess is that of your exercise, and the total is 3 × 10⁵ per cm, or 0.03 nm⁻¹. The relief is

δ = 0.03 nm⁻¹ × 0.198 nm = 0.00594,

or 0.594 percent. The tilt is still 0.16°. If the same total density were all of one sign, δ would be unchanged and the tilt would be three times as large.

Two lines of opposite tilt sign may also combine:

(a/2)[1 0 1] + (a/2)[0 1 −1] = (a/2)[1 1 0].

The product has no z component, and its x component is a/√2 = 2b_x. It relieves as much misfit as the two original lines together and produces no tilt, just as the pair did. Such reactions leave (1) and (2) unchanged if one sums the actual Burgers components.

A second array, running along x, tilts the film about the x axis. If the slopes along x and y are θ₁ and θ₂, the plane normal is (−θ₁, −θ₂, 1) to first order, and the total tilt is √(θ₁² + θ₂²). The 0.16° is the contribution of one array.

**A miscut substrate adds another tilt**

So far the interface was parallel to (001). Suppose instead that it rises toward +x at a small angle α, through atomic steps. A film cell and a substrate cell have different heights, so the film planes cannot match the substrate planes on both sides of a step. This tilts the film even without dislocations.

To find the size, keep x and z along the crystal axes of the substrate. The unit vectors along and normal to the interface are

t = (cos α, 0, sin α),
n = (−sin α, 0, cos α).

The distortion along t is fixed by the dislocations. If their screw components cancel, it is βt = (δ, 0, θ₀), where θ₀ = (n₊ − n₋) b_z and densities are counted along the interface. A net screw component would add a y component to βt. It would twist and shear the film in its plane, but it would not change the tilt β_zx found here. The distortion along n is an unknown vector g, fixed by the free surface, which is taken to be parallel to the interface. Since t, y and n are perpendicular unit vectors, the x and z directions can be resolved along t and n:

β_zx = θ₀ cos α − g_z sin α,
β_zz = θ₀ sin α + g_z cos α.

At α = 0 the second line gives g_z = β_zz ≡ ε_zz, the relative height mismatch of the film and substrate cells. Corrections to g_z are of first order in α, and they enter β_zx multiplied by another factor sin α. To first order in α, then,

β_zx ≈ θ₀ − ε_zz tan α.  (4)

The mismatch ε_zz follows from zero normal stress. Let f be the misfit, positive for a film with the larger lattice, and let the orthogonal array also relieve δ. The elastic strain in both in-plane directions is e = δ − f. Calling the out-of-plane elastic strain e_z, and using the Lamé constants λ and μ,

0 = λ(2e + e_z) + 2μe_z,
e_z = −[2λ/(λ + 2μ)] e = −[2ν/(1 − ν)] e,

because λ/(λ + 2μ) = ν/(1 − ν). Adding the misfit expansion f gives

ε_zz = f + [2ν/(1 − ν)](f − δ).

For f = 1 percent, ν = 0.31 and δ = 0.594 percent,

ε_zz = 0.01 + (0.62/0.69)(0.00406) = 0.01365.

A miscut of 2° then changes the tilt by

0.01365 × tan 2° = 4.8 × 10⁻⁴ rad = 0.027°.

This is 17 percent of the dislocation tilt. Solving the linear elastic problem on the inclined interface gives total tilts of 0.133° for α = +2° and 0.188° for α = −2°. Half their difference agrees with the formula within the 1 percent tolerance of the test. If you inferred the excess density from one of these tilts with (3) alone, you would be wrong by about 17 percent of the true excess.

**Local scatter**

Equation (3) describes an average, so a small region can differ from it. Suppose that the lines are placed independently at random, with the same n₊ and n₋. In a window of length W, the numbers N₊ and N₋ are independent Poisson variables with variances n₊W and n₋W. The tilt assigned to the window is b_z(N₊ − N₋)/W. The variances of N₊ and N₋ add, even though the numbers are subtracted, so the standard deviation is

s = (b_z/W) √[(n₊ + n₋)W] = b_z √[(n₊ + n₋)/W].

For W = 10 μm there are on average 300 lines, and

s = 0.28 nm × √(0.03 nm⁻¹/10⁴ nm) = 4.8 × 10⁻⁴ rad = 0.028°.

Random sampling of 10,000 such windows also gave 0.028°. The scatter depends on the total density, unlike the mean tilt. It falls as 1/√W, so a wider average approaches (3). This estimate counts lines; it does not resolve the elastic field inside the window.

At the scale of the line spacing, the slope of the lattice planes at the surface also varies from point to point. For the (+, +, −) pattern above, with ν = 0.31, its largest deviation from the mean was 0.009° on meshes of both 2 nm and 4 nm. That is about 6 percent of the mean tilt. It is small because the pattern repeats every 100 nm, the film thickness, so its varying field has nearly decayed before it reaches the surface. Randomly placed lines contain fluctuations of all wavelengths, and the film smooths out only those shorter than a few thicknesses. For random lines at the densities above under a 100 nm film, the linear elastic solution gives an rms surface slope of about 0.18°, slightly more than the mean tilt. This is roughly the formula for s with W set to twice the film thickness.

**How the example relates to real films**

The example's parameters are rough values in the regime of dilute InGaAs on GaAs(001): a lattice parameter near 0.56 nm, a misfit near 1 percent, and a film 100 nm thick. The densities are chosen, not measured. They imply a relief of 0.594 percent, which the energy balance allows at this thickness, but a real film may relax less because dislocations are slow to form and spread. A deliberate miscut of 2° shifts the mean tilt by about 17 percent, and the random scatter of a 10 μm average is of the same size. The point-to-point spread of slopes from irregularly placed lines is larger, comparable to the mean tilt itself, although it does not shift the average. Real films can also have unequal relief along the two ⟨110⟩ directions. That leaves (3) intact for each array, but it changes ε_zz and therefore the miscut correction. The cubic anisotropy of the crystal likewise changes the factor 2ν/(1 − ν), which was taken here from an isotropic model.

For your exercise, with a flat interface and the excess given, the answer is 0.16° about the direction of the lines. The values for the wider example are listed in the numerical output below.

Computed results

```
Out-of-plane Burgers component b_z: 0.280 nm
Lattice parameter a = 2 b_z: 0.560 nm
In-plane edge component b_x: 0.1980 nm
Burgers vector length: 0.3960 nm
Number of 60-degree Burgers vectors: 8
Density n_plus: 2.00e+05 per cm
Density n_minus: 1.00e+05 per cm
Net density: 1.00e+05 per cm
Total density: 3.00e+05 per cm
Length of interface per excess line: 100.0 nm
Tilt from net density: 2.8000e-03 rad
Tilt from net density: 0.1604 deg
Tilt from finite-element film: 0.1604 deg
Largest finite-angle correction: 4.2e-07 deg
Film thickness: 100 nm
Poisson ratio: 0.31
Misfit f: 1.00 percent
Misfit relieved: 0.594 percent
Misfit left as strain: 0.406 percent
Out-of-plane lattice mismatch eps_zz: 1.365 percent
Miscut angle: 2.0 deg
Tilt added by miscut, size: 0.0273 deg
Miscut tilt / dislocation tilt: 0.170
Total tilt, miscut +2 deg: 0.1333 deg
Total tilt, miscut -2 deg: 0.1879 deg
Averaging window: 10 micrometre
Random scatter of tilt, formula: 0.0278 deg
Random scatter of tilt, sampled: 0.0278 deg
Largest surface ripple, 2 nm mesh: 0.0094 deg
Largest surface ripple, 4 nm mesh: 0.0093 deg
```
